\section*{How stiff is a stack? Sliding and bonded bounds on bending rigidity}

A flat, unstressed crystal sheet lies in the $xy$ plane. It is bent into a cylindrical shape with deflection $w(x)$, so its curvature along $x$ is $\kappa=w''$, while its curvature and strain along $y$ are zero. The bending rigidity $D$ is defined by the energy per area $\frac12 D\kappa^2$. Two-dimensional elastic constants are forces per length. All energies are kept to second order in displacements. Reversing the curvature of a single layer leaves its energy unchanged, which removes terms linear in $\kappa$ and products of $\kappa$ with strain.

Cover each solution until you have written down your own prediction.

\subsection*{Problem 1. Which in-plane constant enters?}

An orthotropic sheet has its symmetry axes along $x$ and $y$. Without shear, its stretching energy per area is
\begin{equation}
e=\tfrac12 C_{11}\varepsilon_x^2+\tfrac12 C_{22}\varepsilon_y^2+C_{12}\varepsilon_x\varepsilon_y .
\label{eq:stretch}
\end{equation}
Find the stiffness against $\varepsilon_x$ when the sides are free, and when $\varepsilon_y=0$.

\textbf{Predict first.} Which of the two cases is stiffer?

\textbf{Solution.} With free sides, $\partial e/\partial\varepsilon_y=0$ gives $\varepsilon_y=-\nu_{xy}\varepsilon_x$, where $\nu_{xy}=C_{12}/C_{22}$. Pulling along $y$ instead gives $\nu_{yx}=C_{12}/C_{11}$. Inserting the free lateral strain into (\ref{eq:stretch}) yields $e=\frac12Y_x\varepsilon_x^2$ with
\begin{equation}
Y_x=C_{11}-\frac{C_{12}^2}{C_{22}}=C_{11}(1-\nu_{xy}\nu_{yx}).
\end{equation}
With $\varepsilon_y=0$ the energy is $\frac12C_{11}\varepsilon_x^2$. Hence
\begin{equation}
C_{11}=\frac{Y_x}{1-\nu_{xy}\nu_{yx}},\qquad \frac{\nu_{xy}}{Y_x}=\frac{\nu_{yx}}{Y_y}.
\label{eq:C11}
\end{equation}
The blocked case is the stiffer one whenever $C_{12}\neq0$, because a constraint removes the freedom to relax. An isotropic sheet has $C_{11}=Y_{2D}/(1-\nu^2)$. Cylindrical bending blocks the lateral strain, so $C_{11}$ is the constant to carry forward.

\subsection*{Problem 2. Can a sheet without thickness resist bending?}

Model a one-atom sheet as parallel rows of atoms that do not interact with each other. The rows are a distance $b$ apart, and neighbours in a row are a distance $a$ apart. Each bond is a spring of constant $k$. Each atom also carries an energy $K\theta^2/2$, where $\theta$ is the angle by which the row turns at that atom. Find $C_{11}$ and the intrinsic rigidity $D_1$.

\textbf{Predict first.} If every spring constant $k$ is doubled, what happens to $D_1$?

\textbf{Solution.} A uniform strain $\varepsilon$ stores $\frac12k(a\varepsilon)^2$ per atom, and each atom occupies the area $ab$. Therefore $C_{11}=ka/b$.

Now close a row of $n$ atoms into a regular polygon with unstretched bonds. Each turning angle is $2\pi/n$. Define the tube radius through the perimeter, $2\pi R=na$, so that $\theta=a/R$. The energy per area relative to the flat sheet is
\begin{equation}
e_{\rm tube}=\frac{1}{ab}\,\frac K2\left(\frac aR\right)^2=\frac{D_1}{2R^2},\qquad D_1=\frac{Ka}{b}.
\label{eq:tube}
\end{equation}
Doubling $k$ doubles $C_{11}$ and leaves $D_1$ unchanged. In this one-atom model the two constants are independent: bending is paid for by the bond angles, and no thickness is needed. The energy of a tube of known radius fixes $D_1$.

\subsection*{Problem 3. Can a vibration reveal the same rigidity?}

Let the atoms of Problem 2 have mass $m$ and move out of the plane, with displacement $w_j$ at atom $j$. Equivalent atoms of different rows move together. Find the frequency $\omega(q)$ of the flexural (ZA) branch and its form for small $q$.

\textbf{Predict first.} Slope costs nothing here, since tilting the whole sheet is a rotation. Which power of $q$ should $\omega$ follow?

\textbf{Solution.} For small slopes the turning angle at atom $j$ is $(w_{j+1}-2w_j+w_{j-1})/a$. The unstressed springs give no transverse force to first order in $w$. Differentiating the angle energy gives
\begin{equation}
m\ddot w_j=-\frac{K}{a^2}\left(w_{j+2}-4w_{j+1}+6w_j-4w_{j-1}+w_{j-2}\right).
\end{equation}
A wave $w_j\propto e^{i(qaj-\omega t)}$ turns the bracket into $6-8\cos qa+2\cos 2qa=\left[2\sin(qa/2)\right]^4$, so
\begin{equation}
\omega^2=\frac{K}{ma^2}\left(2\sin\frac{qa}{2}\right)^4.
\end{equation}
For $qa\to0$ this becomes $\omega^2=Ka^2q^4/m$. With the areal mass density $\rho_{2D}=m/(ab)$ and $D_1=Ka/b$,
\begin{equation}
\omega=\sqrt{\frac{D_1}{\rho_{2D}}}\;q^2 .
\label{eq:ZA}
\end{equation}
The power is two: the restoring energy depends on curvature, which brings $q^4$ into $\omega^2$. The same law follows for any unstressed sheet with energy density $\frac12D_1w''^2+\frac12\rho_{2D}\dot w^2$, because its equation of motion is $\rho_{2D}\ddot w=-D_1w''''$. Tube energy and ZA branch are thus two routes to one constant.

\subsection*{Problem 4. What does perfect bonding add?}

Stack $N$ identical layers with parallel crystal axes and spacing $d$. Put the origin of height at the centre of the stack, so the layers sit at
\begin{equation}
z_i=\left(i-\frac{N+1}{2}\right)d,\qquad i=1,\dots,N.
\end{equation}
Perfect bonding means that no layer slips over its neighbour. Find the rigidity.

\textbf{Predict first.} Three layers replace two. Does the part due to bonding grow by a factor of $3/2$, or by more?

\textbf{Solution.} Without slip, the layers stretch in proportion to their distance from some unstrained height $z_0$: the strain is $\varepsilon_i=-(z_i-z_0)\kappa$. The stretching energy per area is $\frac12C_{11}\kappa^2\sum_i(z_i-z_0)^2$. Because $\sum_iz_i=0$,
\begin{equation}
\sum_{i=1}^N(z_i-z_0)^2=\frac{N(N^2-1)}{12}\,d^2+Nz_0^2 .
\end{equation}
The free stack chooses $z_0=0$, the minimum. Adding the intrinsic bending energy of all layers gives
\begin{equation}
D_N^{\rm bond}=ND_1+C_{11}d^2\,\frac{N(N^2-1)}{12}.
\label{eq:bond}
\end{equation}
The factor $N(N^2-1)$ is four times as large for three layers as for two. The bonding part therefore grows fourfold.

\textbf{A second look inside one layer.} Suppose a single layer consists of two bonded atomic planes at heights $\pm h/2$ from its middle, each with rigidity $D_0$ and in-plane constant $C_{11}/2$. Does $D_1$ remain independent of $C_{11}$?

It does not. The strains $\mp h\kappa/2$ of the two planes give
\begin{equation}
D_1=2D_0+\tfrac14C_{11}h^2 .
\end{equation}
The independence found in Problem 2 belongs to the one-atom sheet. For a layer with internal height, $D_1$ still summarises the bending energy of one layer, and (\ref{eq:tube}) and (\ref{eq:ZA}) still define it, but it may contain an in-plane part. Equation (\ref{eq:bond}) keeps its form, since the cross terms between $z_i$ and $\pm h/2$ cancel within each layer.

\subsection*{Problem 5. Why are sliding and bonding bounds?}

Let layer $i$ have the in-plane displacement $u_i(x)$ of its middle plane. The spacing stays $d$, and the slip between neighbours is
\begin{equation}
s_i=u_{i+1}-u_i+d\,w' .
\end{equation}
Slip costs $\frac12gs_i^2$ per area, with $g\ge0$. For a periodic deflection, the energy per width over one period is
\begin{equation}
U=\int\left[\frac{ND_1}{2}w''^2+\frac{C_{11}}2\sum_{i=1}^{N}u_i'^2+\frac g2\sum_{i=1}^{N-1}s_i^2\right]dx .
\label{eq:U}
\end{equation}
For a given $w$ the layers choose the $u_i$ that minimise $U$. Define the effective rigidity $D_N$ by $U_{\min}=\frac12D_N\int w''^2dx$, and bound it from both sides.

\textbf{Predict first.} One bound needs no knowledge of the $u_i$. The other needs one good guess for them. Which is which?

\textbf{Solution.} The last two sums in (\ref{eq:U}) are never negative. Dropping them gives the lower bound $D_N\ge ND_1$.

For the upper bound, insert the trial displacements $u_i=-z_iw'$. They make every slip vanish, since $z_{i+1}-z_i=d$, and their strains are those of Problem 4 with $z_0=0$. The true minimum cannot exceed the energy of a trial state. Hence
\begin{equation}
ND_1\;\le\; D_N\;\le\; ND_1+C_{11}d^2\,\frac{N(N^2-1)}{12}.
\label{eq:bounds}
\end{equation}
The lower value is reached for free sliding, $g=0$, where all $u_i=0$. The upper value is reached when $s_i=0$ is imposed. The argument used two properties of the slip energy: it is not negative, and it vanishes at zero slip. Any other slip energy with these properties obeys the same bounds.

\subsection*{Problem 6. Where between the bounds does a bilayer lie?}

Take two layers and a sinusoidal deflection of wave number $q$. Find $D_2(q)$.

\textbf{Predict first.} Long and short waves approach opposite bounds. Which wave feels bonded?

\textbf{Solution.} Write $u_{2,1}=u_0\pm v$. The common part $u_0$ adds $C_{11}u_0'^2$ to the energy density and does not enter the slip, so the minimum has $u_0'=0$. Let $w'=\vartheta\sin qx$ and $v=\eta\sin qx$. The averages of $\sin^2$ and $\cos^2$ are both $1/2$, so the part of the mean energy density that depends on $\eta$ is half of
\begin{equation}
f(\eta)=C_{11}q^2\eta^2+\frac g2(2\eta+d\vartheta)^2 .
\end{equation}
Setting $f'(\eta)=0$ gives
\begin{equation}
\eta=-\frac{d\,\vartheta}{2+C_{11}q^2/g}.
\end{equation}
Insert this into $f$ and compare with $\frac12\,\Delta D\,q^2\vartheta^2$, where $\Delta D=D_2-2D_1$. The result is
\begin{equation}
D_2(q)=2D_1+\frac{d^2}{\dfrac{2}{C_{11}}+\dfrac{q^2}{g}} .
\label{eq:D2}
\end{equation}
For $q\to0$ the added term tends to $C_{11}d^2/2$, the bonded value. For $q\to\infty$ it tends to zero, the sliding value. Long waves feel bonded. Half of the bonding part remains when the two terms in the denominator are equal, which happens at the wavelength
\begin{equation}
\lambda_{1/2}=\pi\sqrt{\frac{2C_{11}}{g}} .
\label{eq:half}
\end{equation}

\subsection*{Problem 7. Phosphorene along armchair and zigzag}

Treat phosphorene as a model orthotropic sheet with its axes along armchair (a) and zigzag (z). ``Bending along armchair'' means that the curvature runs along that axis. The layers are stacked with parallel axes, and $D_1$ is taken from bending data, so no assumption about the internal height of a layer is needed.

The assumed in-plane parameters are $Y_a=$ 25 N/m, $Y_z=$ 100 N/m and $\nu_{az}=$ 0.2, the contraction along zigzag per unit strain along armchair. The assumed layer spacing is 0.5 nm. The atomic mass is 30.97 amu, and the assumed area per atom is 0.036 nm$^2$.

Two made-up readings supply the bending data:
\begin{itemize}
\item A tube of radius 3 nm with the armchair axis around its circumference has an energy of 80 meV/nm$^2$ above the flat sheet.
\item A ZA phonon with wave number 1 nm$^{-1}$ along zigzag has the energy $\hbar\omega=$ 0.5 meV.
\end{itemize}
Both readings are taken to lie in the quadratic range of (\ref{eq:tube}) and (\ref{eq:ZA}).

\textbf{(a)} Find $D_1$ for both directions.

\textbf{Solution.} The tube gives $D_{1,a}=2R^2e_{\rm tube}=$ 1.44 eV. The phonon gives $D_{1,z}=\rho_{2D}\omega^2/q^4=$ 5.15 eV. The ratio, zigzag to armchair, is 3.57.

\textbf{(b)} Find the blocked in-plane constants.

\textbf{Solution.} The reciprocity relation in (\ref{eq:C11}) gives $\nu_{za}=\nu_{az}Y_z/Y_a=$ 0.800. Dividing each $Y$ by $1-\nu_{az}\nu_{za}$ gives $C_{11}=$ 29.8 N/m for bending along armchair. For bending along zigzag the corresponding constant, $C_{22}$ of the same sheet, is 119 N/m. Their ratio equals $Y_z/Y_a$, because the divisor is shared.

\textbf{(c)} Tabulate the bounds for up to four layers.

\textbf{Predict first.} For $N=1$, how far apart are they?

\textbf{Solution.} Equation (\ref{eq:bounds}), with the constants of each direction, gives these rigidities in eV:

\begin{center}
\begin{tabular}{ccccc}
$N$ & armchair, sliding & armchair, bonded & zigzag, sliding & zigzag, bonded\\
\hline
1 & 1.44 & 1.44 & 5.15 & 5.15\\
2 & 2.88 & 26.1 & 10.3 & 103\\
3 & 4.32 & 97.2 & 15.4 & 387\\
4 & 5.76 & 238 & 20.6 & 949
\end{tabular}
\end{center}

A single layer has no neighbour to slip over, so its bounds coincide. With free sliding, the zigzag-to-armchair ratio stays at $D_{1,z}/D_{1,a}$ for every $N$. With perfect bonding it tends to $Y_z/Y_a$ as $N$ grows, because the cubic term in (\ref{eq:bond}) outgrows the linear one.

\textbf{(d)} A bilayer has the assumed slip stiffness $g=$ 12 eV/nm$^4$, equal in both directions. It is bent with a wavelength of 20 nm. Find its rigidity along each axis.

\textbf{Predict first.} The zigzag-to-armchair ratio is 3.57 for a sliding bilayer and 3.95 for a bonded one. Must the ratio at finite $g$ lie between these two?

\textbf{Solution.} Equation (\ref{eq:D2}) gives 16.0 eV along armchair and 33.2 eV along zigzag. Each value lies between its own bounds. Their ratio, however, is 2.07, which is smaller than both limiting ratios.

The denominator of (\ref{eq:D2}) explains this. The term $2/C$, with $C$ the blocked constant of the direction, depends on the axis, whereas $q^2/g$ is common to both axes. When the common term dominates, the interlayer part tends to $gd^2/q^2$ in either direction, and its anisotropy disappears. Equation (\ref{eq:half}) locates the change: half of the bonding part remains at a wavelength of 17.5 nm along armchair and 35.0 nm along zigzag. The direction that is stiffer in the plane needs the longer wave before its layers act as bonded.

These numbers belong to the model with its assumed parameters and made-up readings. The inequality (\ref{eq:bounds}) holds for each axis under the stated premises: cylindrical bending, quadratic energies, fixed spacing, and a slip energy that is not negative and vanishes at zero slip.